\section*{Why the classical Hall factor tends to one in strong fields}

\section{One relaxation time}

Take electrons of charge $-e$, mass $m$ and density $n$ that share a single relaxation time $\tau$. A magnetic field $B>0$ points along $z$ and an electric field lies in the $xy$ plane. In the steady state the force on the mean velocity balances the friction,
\begin{equation}
\frac{m\mathbf v}{\tau}=-e(\mathbf E+\mathbf v\times\mathbf B),
\qquad \mathbf v\times\mathbf B=(v_yB,\,-v_xB).
\end{equation}
In a Hall bar no current flows along $y$, so $v_y=0$. The $y$ component then reads $0=-e(E_y-v_xB)$, and $E_y=v_xB$. With $j_x=-nev_x$,
\begin{equation}
R_H\equiv\frac{E_y}{j_xB}=-\frac1{ne}.
\end{equation}
The relaxation time has dropped out. I define the Hall factor by $r=-neR_H$ for electrons; for holes the sign is reversed. Here $r=1$ at every field.

This rests on one transverse field balancing the magnetic force on all electrons at once. If electrons of different energy have different $\tau$, they drift at different speeds, and one $E_y$ cannot balance them all. The question is what remains of $r=1$ then.

It helps to solve the same equation for a general field direction. Write vectors as complex numbers, $V=v_x+iv_y$, $\mathcal E=E_x+iE_y$ and $J=j_x+ij_y$. Then $\mathbf v\times\mathbf B$ becomes $B(v_y-iv_x)=-iBV$, and the force balance gives
\begin{equation}
V\left(\frac m\tau-ieB\right)=-e\mathcal E .
\end{equation}
Define the cyclotron frequency $\omega=eB/m$, the number $s=\omega\tau$, and
\begin{equation}
w=\frac1{1-is}=\frac{1+is}{1+s^2}.
\end{equation}
The current $J=-neV$ is
\begin{equation}
J=\frac{ne^2\tau}{m}\,w\,\mathcal E=\frac{ne}{B}\,sw\,\mathcal E
 =\frac{ine}{B}(1-w)\mathcal E .
\label{one}
\end{equation}
The second form uses $e\tau/m=s/B$. The third uses $1-w=-is/(1-is)=-isw$, hence $sw=i(1-w)$.

\section{Two groups of electrons}

Let a fraction $p$ of the electrons have $w=w_1$ and the rest $w=w_2$, all with the same mass. Currents add, so (\ref{one}) holds with $w$ replaced by its mean $W=pw_1+(1-p)w_2$. To find the Hall factor, take $J=j_x$ real and solve for the field:
\begin{equation}
\mathcal E=-\frac{iBj_x}{ne}\,\frac1{1-W},\qquad
E_y=-\frac{Bj_x}{ne}\,\mathrm{Re}\frac1{1-W}.
\end{equation}
Therefore
\begin{equation}
r=\mathrm{Re}\,\frac1{1-W}.
\label{rW}
\end{equation}
For a single group, $1/(1-w)=(1-is)/(-is)=1+i/s$, and the real part is one, as before.

Two limits show what can happen. If both groups have large $s$, then $w_1$ and $w_2$ tend to zero, so $W\to0$ and $r\to1$, whatever the ratio of the two relaxation times. If instead the first group is scattered so fast that $s_1\to0$ while $s_2\to\infty$, then $w_1\to1$, $w_2\to0$, $W\to p$, and
\begin{equation}
r\to\frac1{1-p}.
\label{blocked}
\end{equation}
The blocked electrons do not take part, and the Hall coefficient counts the others. Unless the relaxation times are equal, the limit $r\to1$ thus needs large $s$ in every group that matters.

\section{A band with any $\tau(\varepsilon)$}

Now let the electrons fill one isotropic band $\varepsilon=p^2/2m$. Scattering is elastic, and its probability depends on direction only through the angle between the old and new momentum, so that a current-carrying distortion of the shell of energy $\varepsilon$ decays at the rate $1/\tau(\varepsilon)>0$. I assume that $\tau$ does not depend on $B$, that the sample is uniform, and that the response is linear in $\mathbf E$. Write the distribution as $f_0(\varepsilon)+g$, where $f_0$ is the equilibrium distribution. The steady Boltzmann equation to first order in $\mathbf E$ is
\begin{equation}
-e\,\mathbf E\cdot\mathbf v\,f_0'
-e(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf p}\,g=-\frac g\tau .
\end{equation}
The magnetic force does not act on $f_0$, because $\nabla_{\mathbf p}f_0=\mathbf vf_0'$ is perpendicular to $\mathbf v\times\mathbf B$. Let $\phi$ be the angle of $\mathbf p$ in the $xy$ plane and $v_\perp$ the speed in that plane. The force $-e\mathbf v\times\mathbf B=eB(-v_y,v_x)$ has size $eBv_\perp$ and points towards increasing $\phi$. The gradient in that direction is $(1/mv_\perp)\partial_\phi$, so the magnetic term equals $\omega\,\partial_\phi g$ and
\begin{equation}
\omega\frac{\partial g}{\partial\phi}+\frac g\tau
=-e\,\mathbf v\cdot\mathbf E\,(-f_0').
\end{equation}
Since $\mathbf v\cdot\mathbf E=v_\perp\mathrm{Re}(\mathcal E^*e^{i\phi})$, try $g=\mathrm{Re}(Ge^{i\phi})$. This gives $(i\omega+1/\tau)G=-ev_\perp\mathcal E^*(-f_0')$, or, after complex conjugation,
\begin{equation}
G^*=-e\tau w\,v_\perp(-f_0')\,\mathcal E .
\end{equation}
The solution is unique: the homogeneous equation has solutions $e^{-\phi/s}$, which are not periodic in $\phi$.

The current is $-e$ times the sum of $v_\perp e^{i\phi}g$ over states. The average of $e^{i\phi}\,\mathrm{Re}(Ge^{i\phi})$ over $\phi$ is $G^*/2$, and the average of $v_\perp^2$ over a shell is $2v^2/3=4\varepsilon/3m$. With the density of states $A\varepsilon^{1/2}$, spin included,
\begin{equation}
J=\frac{e^2}{m}\,\frac{2A}{3}\int_0^\infty
\varepsilon^{3/2}(-f_0')\,\tau w\,d\varepsilon\;\mathcal E .
\end{equation}
The density follows by partial integration, whose boundary terms vanish:
\begin{equation}
n=A\int_0^\infty\varepsilon^{1/2}f_0\,d\varepsilon
=\frac{2A}3\int_0^\infty\varepsilon^{3/2}(-f_0')\,d\varepsilon .
\end{equation}
Let $\langle\cdots\rangle$ be the average with the normalized weight proportional to $\varepsilon^{3/2}(-f_0')$. Then $J=(ne^2/m)\langle\tau w\rangle\mathcal E$. The step from $\tau w$ to $1-w$ in (\ref{one}) holds at each energy, so
\begin{equation}
J=\frac{ine}{B}(1-W)\mathcal E,\qquad W=\langle w\rangle .
\label{JW}
\end{equation}
This is the two-group result with a continuous set of groups, and (\ref{rW}) carries over. The prefactor contains the full density $n$, including electrons deep in a Fermi sea, although the weight may cover only a narrow range of energies.

\section{The sign of the deviation}

Separate $W$ into real and imaginary parts, $W=d+ia$, and put $c=1-d$:
\begin{equation}
a=\left\langle\frac s{1+s^2}\right\rangle,\quad
c=\left\langle\frac{s^2}{1+s^2}\right\rangle,\quad
d=\left\langle\frac1{1+s^2}\right\rangle .
\end{equation}
Since $1-W=c-ia$, equation (\ref{rW}) becomes
\begin{equation}
r=\frac c{a^2+c^2},\qquad
r-1=\frac{c(1-c)-a^2}{a^2+c^2}=\frac{cd-a^2}{a^2+c^2}.
\label{rac}
\end{equation}
The numerator is $d-(d^2+a^2)=d-|W|^2$. At each energy $|w|^2=1/(1+s^2)$, which is also the real part of $w$. Hence $d=\langle|w|^2\rangle$, and
\begin{equation}
r-1=\frac{\langle|w|^2\rangle-|\langle w\rangle|^2}{|1-W|^2}
=\frac{\langle|w-W|^2\rangle}{|1-W|^2}\ \ge0 .
\label{var}
\end{equation}
Within this model the Hall factor is never below one. Its excess measures the spread of $w$ over the weight, and at finite field it vanishes only if $\tau$ is constant there. In a strongly degenerate gas the weight closes in on the Fermi energy; if $\tau$ is smooth there, the spread vanishes and $r\to1$ at any fixed field.

In weak fields $a\to\langle s\rangle$ and $c\to\langle s^2\rangle$. If $\langle\tau^2\rangle$ is finite, $a^2$ dominates $c^2$ in the denominator, and
\begin{equation}
r\to\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.
\end{equation}
This depends on the scattering. The strong-field limit does not.

\section{The strong-field limit}

Dropping $-a^2$ from the numerator of (\ref{rac}) and $a^2$ from the denominator can only raise the fraction:
\begin{equation}
0\le r-1\le\frac dc=\frac d{1-d}.
\label{dc}
\end{equation}
If $s\ge S$ at all energies, then $d\le1/(1+S^2)$. Since $d/(1-d)$ grows with $d$,
\begin{equation}
0\le r-1\le\frac1{S^2}.
\end{equation}
Suppose next that $s\ge S$ fails on a share $p<1$ of the weight. On that share $1/(1+s^2)\le1$, so
\begin{equation}
d\le p+\frac{1-p}{1+S^2}=\frac{1+pS^2}{1+S^2},\qquad
r-1\le\frac{1/S^2+p}{1-p}.
\label{share}
\end{equation}
It is therefore enough that $s$ is large on all but a vanishing share of the weight $\varepsilon^{3/2}(-f_0')$. When $S\to\infty$ and $p\to0$, $r\to1$. For a fixed positive $\tau(\varepsilon)$ a growing field brings this about. Choose any $S$; the share with $\tau<S/\omega$ shrinks to zero as $\omega\to\infty$, so the excess finally falls below any number larger than $1/S^2$, and $S$ was arbitrary.

Without this condition the limit can fail. If $s\to0$ on a fixed share $p$ and $s\to\infty$ on the rest, (\ref{blocked}) gives $r-1\to p/(1-p)$, which is the bound (\ref{share}) at $S\to\infty$. For a nondegenerate gas, the energies below $k_BT$ carry about 0.15 of the weight. Were they blocked, $r$ would tend to 1.18.

The physical reason is visible in (\ref{JW}). For $W\to0$ the current is $J=i(ne/B)\mathcal E$, that is, $j_x=-neE_y/B$ and $j_y=neE_x/B$. Every electron drifts with the velocity $\mathbf E\times\mathbf B/B^2$, which contains neither its energy nor its relaxation time. The different drift speeds that spoiled the force balance have become equal, and the Hall current counts electrons.

\section{How fast the limit is reached}

Suppose $\langle\tau^{-2}\rangle$ is finite. Then $\omega^2d=\langle1/(\tau^2+\omega^{-2})\rangle$ rises to $\langle\tau^{-2}\rangle$, and $\omega a$ tends to $\langle\tau^{-1}\rangle$ in the same way. The term $\omega^2d^2$ vanishes, and (\ref{var}) gives
\begin{equation}
r-1\to\frac{\langle\tau^{-2}\rangle-\langle\tau^{-1}\rangle^2}{\omega^2}.
\label{square}
\end{equation}
For nondegenerate electrons put $x=\varepsilon/k_BT$; the weight is $x^{3/2}e^{-x}/\Gamma(5/2)$. With $\tau=\tau_0x^{-1/2}$ and $s_0=\omega\tau_0$, the averages are $\langle x\rangle=5/2$ and $\langle x^{1/2}\rangle=\Gamma(3)/\Gamma(5/2)=8/(3\sqrt\pi)$, so $(r-1)s_0^2\to5/2-64/(9\pi)=0.2365$.

With $\tau=\tau_0x^{3/2}$, as for unscreened charged impurities without their logarithm, $\langle\tau^{-2}\rangle$ diverges at low energy. Substitute $x=s_0^{-2/3}u$ in $d$. For large $s_0$ the factor $e^{-x}$ may be set to one, and
\begin{equation}
d\to\frac{s_0^{-5/3}}{\Gamma(5/2)}\int_0^\infty\frac{u^{3/2}du}{1+u^3}
=\frac{4}{3\sqrt\pi}\,\frac{2\pi}3\,s_0^{-5/3}
=\frac{8\sqrt\pi}9\,s_0^{-5/3}.
\end{equation}
The integral follows from $t=u^3$, which turns it into $\frac13\int_0^\infty t^{-1/6}dt/(1+t)=\frac13\pi/\sin(5\pi/6)$. Since $a\le\langle1/s\rangle\propto1/s_0$, $a^2$ is of order $s_0^{-2}$ and smaller than $d$. Thus $r-1\to1.576\,s_0^{-5/3}$. The approach is slower, because electrons with $x\sim s_0^{-2/3}$ still have $s\sim1$, but the limit is the same.

\section{Numbers for n-type InP at 50 K}

High-purity InP has a nearly isotropic, nearly parabolic conduction band. I choose round model inputs near typical values: $m=0.08$ free-electron masses, relative permittivity 12.5, $n=2\times10^{14}$ cm$^{-3}$ and ionized impurities $N_I=5\times10^{14}$ cm$^{-3}$. The thermal energy is $k_BT=4.31$ meV.

I keep two mechanisms in $\tau$; piezoelectric scattering, left out here, would lower the mobility by 1 to 2\% for a piezoelectric constant of 0.035 to 0.04 C/m$^2$ and hardly change $r$. Neutral donors, about 5\% as many as the ionized ones, are also left out; by Erginsoy's formula they would lower the mobility by about 4\% and the weak-field $r$ by about 0.02. That formula is meant for energies below about a quarter of the donor binding energy, which here covers only 2\% of the weight, so these two shifts give an order of magnitude only. With wavenumber $k$ and density of states per spin $D_1=mk/2\pi^2\hbar^2$, an impurity with the screened potential $e^2/[\epsilon(q^2+L^{-2})]$, where $\epsilon$ is the permittivity, gives in the Born approximation
\begin{equation}
\frac1{\tau_I}=\frac{2\pi}\hbar N_ID_1\frac{e^4}{\epsilon^2}\,\frac12\!\int_0^2\!\frac{u\,du}{(2k^2u+L^{-2})^2}
=\frac{N_Ime^4}{8\pi\hbar^3\epsilon^2k^3}\left[\ln(1+b)-\frac b{1+b}\right].
\end{equation}
Here $u=1-\cos\theta$, $\theta$ is the scattering angle and $b=4k^2L^2$. The screening length $L=(\epsilon k_BT/e^2n)^{1/2}$ is 122 nm. Thermal strain has the mean square $k_BT/(\rho c_s^2)$ per mode and unit volume, by equipartition. With deformation potential $\Xi=7$ eV, mass density $\rho=4.8$ g/cm$^3$ and sound speed $c_s=5.1$ km/s it adds the rate $(2\pi/\hbar)D_1\Xi^2k_BT/(\rho c_s^2)$.

The averages were computed with the trapezoidal rule in $\ln x$. Their digits belong to this model; the last section shows how much better scattering rates would shift them. They give $\langle\tau\rangle=6.59$ ps and a drift mobility $\mu=e\langle\tau\rangle/m=1.45\times10^5$ cm$^2$/Vs. At 1 T, $\omega\langle\tau\rangle=\mu B=14.5$. The apparent density $n/r$ is what a user obtains by setting $r=1$.
\begin{center}
\begin{tabular}{cccc}
$B$ (T) & $\omega\langle\tau\rangle$ & $r$ & $n/r$ ($10^{14}$ cm$^{-3}$)\\
0.001 & 0.014 & 1.35 & 1.48\\
0.03 & 0.43 & 1.30 & 1.54\\
0.1 & 1.4 & 1.17 & 1.71\\
0.3 & 4.3 & 1.07 & 1.87\\
1 & 14.5 & 1.017 & 1.97
\end{tabular}
\end{center}
At 1 T, $a=0.1104$ and $c=0.9703$, so $r=0.9703/(0.9415+0.0122)=1.017$. The bound (\ref{dc}) allows an excess of $0.0297/0.9703=0.031$. In this model the apparent density is 26\% below the true one in weak field and 1.7\% below it at 1 T.

In this model the impurity scattering rate peaks near $x=0.001$, where it is about 200 ps$^{-1}$, and $\omega$ would equal it only at 90 T. The Born approximation fails at such low energies, so this rate is no prediction for the material. It does show that $r$ can be close to one without large $s$ at every energy: at 1 T, $s<1$ holds on 0.9\% of the weight, but the mean $d$ of $1/(1+s^2)$ is only 0.030, and (\ref{dc}) keeps the excess small. The law (\ref{square}) is not yet reached: from 0.3 to 1 T the excess falls by a factor of 3.9, not 11.

\section{What the real material changes}

The classical strong-field limit needs $\hbar/\tau\ll\hbar\omega\ll k_BT$. At 1 T the Landau spacing $\hbar\omega$ is 1.45 meV, between $\hbar/\langle\tau\rangle=0.10$ meV and 4.31 meV. The ratio $\hbar\omega/k_BT=0.34$ meets the second inequality only marginally. Energies below half a spacing, where the classical picture is poorest, supply 9\% of $d$, and energies below one spacing supply 31\%, so the small excess at 1 T is open to quantum corrections. A much stronger field would leave the classical regime.

Collisions are also assumed to be unaffected by $B$. At 1 T an electron with $\varepsilon=2.5k_BT$ has an orbit radius of 99 nm, less than $L$. Replacing $L$ by this radius in $1/\tau_I$ changes $r$ from 1.017 to 1.015. Slower electrons have smaller orbits, and if $L$ is replaced at each energy by the orbit radius wherever that is smaller, $r$ becomes 1.004. Neither cut is a theory of collisions in a magnetic field, but the difference shows that even the size of the small excess at 1 T is uncertain. Optical phonons of about 43 meV can be emitted by 0.1\% of the weight. Without this process their $w$ is close to zero at 1 T, so blocking a share $p$ of them completely raises $W$ by about $p$. Since $W$ is small, (\ref{rW}) then raises $r$ by about $p$, here 0.001.

Collisions between electrons are left out of the model. They conserve the total momentum but tend to equalize the drift speeds at different energies. An estimate with the linearized Landau collision operator and a Coulomb logarithm between 1.5 and 3 lowers the weak-field $r$ from 1.35 to between 1.26 and 1.21, and the mobility by 9 to 15\%. At 1 T it lowers $r$ by only 0.001 to 0.002. In the strong-field limit all electrons already drift alike, so these collisions leave $r\to1$ intact.

Other corrections act on the inputs. For a gap of about 1.4 eV, the two-band estimate $2(1-m/m_0)^2\varepsilon/E_g$, with $m_0$ the free-electron mass, changes the mass by 1.3\% at $2.5k_BT$. The Born approximation needs $(E_b/\varepsilon)^{1/2}\ll1$, where $E_b=7.0$ meV is the hydrogen-like donor binding energy; at $2.5k_BT$ this number is 0.8. Exact phase shifts for the same screened potential, with 70\% of the impurities attractive donors and 30\% repulsive acceptors, raise the mobility by 12\% and lower $r$ from 1.35 to 1.28 in weak field and from 1.017 to about 1.008 at 1 T. The screened potential is itself approximate: a sphere of radius $L$ holds on average only 1.5 electrons and about four impurities, so neither linear screening nor independent impurities is well justified. As a measure of the sensitivity, halving $L$ in the Born rate raises the mobility by 21\% and lowers $r$ to 1.29 in weak field and to 1.010 at 1 T. The mobility, the weak-field value 1.35 and the excess at 1 T are therefore estimates, while the limit $r\to1$ does not depend on them.

The chosen purity belongs to good epitaxial layers. At room temperature the mobility of InP is roughly $5\times10^3$ cm$^2$/Vs, so $\mu B$ is about 0.5 at 1 T and the strong-field limit does not apply. Real films also break the assumption of uniformity: a Hall bar measures density times conducting thickness. At the density chosen here, a surface barrier of 0.3 eV depletes about 1.4 $\mu$m. If the full thickness of a 10 $\mu$m layer is used in the evaluation, the inferred density is then about 14\% low, far more than the 1.7\% left by the Hall factor at 1 T.
